# Why energy sharing between electrons raises diffusive shot noise: verification in Python

```python
# Result under test: a cold diffusive wire has shot noise S = 2 e F I with
#   F = 1/3        when electrons exchange no energy,
#   F = sqrt(3)/4  when they share energy among themselves but lose none.
# S: single-sided low-frequency current noise; I: current; V: voltage;
# s: position/length; f: occupation; P = integral of f(1-f) over energy;
# F = 2 * (mean of P along the wire) / (eV) at high bias.
# In dimensionless parts energies are in units of eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import minimize
from scipy.special import expit

e, kB, hbar, h_planck = const.e, const.k, const.hbar, const.h
F_FREE, F_HOT = 1 / 3, np.sqrt(3) / 4
LORENZ = np.pi**2 * kB**2 / (3 * e**2)
rng = np.random.default_rng(7)


def trapz(y, x):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2)


# --- Quantum test: barriers separated by random channel mixing ---
def haar(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / np.abs(d))


def random_wire(channels, barriers, gamma):
    rho = np.sqrt(1 - gamma)
    one = np.eye(channels)
    t = np.sqrt(gamma) * one.astype(complex)
    r_back = -rho * one.astype(complex)
    for _ in range(barriers - 1):
        u, w = haar(channels), haar(channels)
        refl = u @ r_back @ w
        both = np.linalg.solve(one - rho * refl, np.hstack([u @ t, refl]))
        t = np.sqrt(gamma) * both[:, :channels]
        r_back = -rho * one + gamma * both[:, channels:]
    assert np.allclose(t @ t.conj().T + r_back @ r_back.conj().T, one,
                       atol=1e-8)
    return np.linalg.svd(t, compute_uv=False)**2


n_channels, n_barriers, barrier_t, n_samples = 80, 40, 0.8, 20
eigs = np.array([random_wire(n_channels, n_barriers, barrier_t)
                 for _ in range(n_samples)])
F_quantum = np.sum(eigs * (1 - eigs)) / np.sum(eigs)
sample_F = np.sum(eigs * (1 - eigs), axis=1) / np.sum(eigs, axis=1)
F_quantum_err = sample_F.std(ddof=1) / np.sqrt(n_samples)
mean_t = eigs.mean()
ohmic_t = 1 / (1 + n_barriers * (1 - barrier_t) / barrier_t)
# Finite length and finite sampling each shift F by less than about 0.005.
assert abs(F_quantum - F_FREE) < 0.01
assert abs(mean_t / ohmic_t - 1) < 0.05

# --- Kirchhoff test: local source seen at terminals with weight R_i/R ---
seg_R = np.array([1.0, 3.0, 0.5, 2.0, 4.0])
m = len(seg_R)
B = np.zeros((m, m - 1))
for k in range(m - 1):
    B[k, k], B[k + 1, k] = -1, 1
G = np.diag(1 / seg_R)
response = np.eye(m) - G @ B @ np.linalg.solve(B.T @ G @ B, B.T)
assert np.allclose(response, np.tile(seg_R / seg_R.sum(), (m, 1)))

# --- Two-body collisions acting on a two-step distribution ---
s_test, h, n = 0.25, 0.05, 120
E = (np.arange(n) - (n - 1) / 2) * h      # measured from local Fermi level
f = np.where(E < -(1 - s_test), 1.0, np.where(E < s_test, 1 - s_test, 0.0))
number0, energy0 = f.sum() * h, (E * f).sum() * h
U_step = energy0 - (E * (E < 0)).sum() * h
P_step = (f * (1 - f)).sum() * h
shift = np.arange(n)[None, :] - np.arange(n)[:, None] + n - 1
for _ in range(3000):
    partner = np.correlate(f, 1 - f, mode="full")[shift]
    gain, loss = partner.T @ f, partner @ (1 - f)
    f = f + ((1 - f) * gain - f * loss) / 2500
P_relaxed = (f * (1 - f)).sum() * h
kT_pred = np.sqrt(3) / np.pi * np.sqrt(s_test * (1 - s_test))
assert abs(f.sum() * h - number0) < 1e-9
assert abs((E * f).sum() * h - energy0) < 1e-9
assert abs(U_step - s_test * (1 - s_test) / 2) < 1e-12
assert abs(P_step - s_test * (1 - s_test)) < 1e-12
# Energy-grid error is of order h squared.
assert np.max(np.abs(f - expit(-E / kT_pred))) < 1e-3
assert abs(P_relaxed - kT_pred) < 1e-3

# --- Largest P at fixed number and energy, at the wire's midpoint ---
n_opt, half = 40, 1.5
h_opt = 2 * half / n_opt
E_opt = -half + (np.arange(n_opt) + 0.5) * h_opt
step = (E_opt < 0).astype(float)
kT_mid = np.sqrt(3) / (2 * np.pi)
cons = [{"type": "eq", "fun": lambda q: h_opt * np.sum(q - step),
         "jac": lambda q: np.full(n_opt, h_opt)},
        {"type": "eq",
         "fun": lambda q: h_opt * np.sum(E_opt * (q - step)) - 0.125,
         "jac": lambda q: h_opt * E_opt}]
opt = minimize(lambda q: -h_opt * np.sum(q * (1 - q)),
               expit(-E_opt / kT_mid), jac=lambda q: -h_opt * (1 - 2 * q),
               bounds=[(0, 1)] * n_opt, constraints=cons, method="SLSQP",
               options={"ftol": 1e-11, "maxiter": 500})
P_max = -opt.fun
assert max(abs(c["fun"](opt.x)) for c in cons) < 1e-7
assert abs(P_max - 1 / np.sqrt(12)) < 3e-3   # coarse energy grid
assert P_max > kT_mid + 0.005
F_bound = np.pi / (4 * np.sqrt(3))
s_grid = (np.arange(20000) + 0.5) / 20000
F_bound_num = 2 * np.mean(np.sqrt(s_grid * (1 - s_grid) / 3))
assert abs(F_bound_num - F_bound) < 1e-5


# --- Energy-sharing crossover, zero-temperature reservoirs ---
def crossover(rate):
    M, nE = 400, 500
    s = np.arange(1, M) / M
    en = -2 + (np.arange(nE) + 0.5) * 0.01
    kT = np.sqrt(3) / np.pi * np.sqrt(s * (1 - s))
    fermi = expit(-(en[None, :] - (1 - s[:, None])) / kT[:, None])
    c = rate / M**2
    ab = np.ones((3, M - 1))
    ab[1] = -2 - c
    rhs = -c * fermi
    left, right = (en < 1).astype(float), (en < 0).astype(float)
    rhs[0] -= left
    rhs[-1] -= right
    occ = solve_banded((1, 1), ab, rhs)
    num = np.sum(occ - right, axis=1) * 0.01
    ene = np.sum(en * (occ - right), axis=1) * 0.01
    assert np.max(np.abs(num - (1 - s))) < 2e-3
    assert np.max(np.abs(ene - (1 - s) / 2)) < 2e-3
    return 2 * np.sum(occ * (1 - occ)) * 0.01 / M


assert abs(crossover(0) - F_FREE) < 1e-4
assert abs(crossover(1e5) - F_HOT) < 2e-3
rates = [1, 10, 100, 1000]
F_rates = [crossover(g) for g in rates]
assert np.all(np.diff([F_FREE] + F_rates) > 0)


# --- Finite-temperature formulas and independent checks ---
def noise_free(V, T, R):
    return 2 / (3 * R) * (4 * kB * T + e * V / np.tanh(e * V / (2 * kB * T)))


def noise_hot(V, T, R):
    v = np.sqrt(3) * e * V / (2 * np.pi * kB * T)
    return 2 * kB * T / R * (1 + (v + 1 / v) * np.arctan(v))


def heat_balance(V, T0, length, sigma, coupling):
    c = 2 * length**2 * coupling / (LORENZ * sigma)

    def rhs(s, y):
        cooling = c * (np.abs(y[0])**2.5 - T0**5)
        return np.vstack([y[1], -2 * V**2 / LORENZ + cooling])

    s = np.linspace(0, 1, 201)
    guess = np.vstack([T0**2 + V**2 / LORENZ * s * (1 - s),
                       V**2 / LORENZ * (1 - 2 * s)])
    sol = solve_bvp(rhs, lambda a, b: np.array([a[0] - T0**2, b[0] - T0**2]),
                    s, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    fine = np.linspace(0, 1, 8001)
    T = np.sqrt(sol.sol(fine)[0])
    return trapz(T, fine), T.max()


# Rough typical inputs for a disordered palladium film.
V, T0 = 0.2e-3, 0.05
width, thick, L_short, L_long = 50e-9, 20e-9, 100e-9, 5000e-9
resistivity, heat_gamma = 20e-8, 1000.0   # ohm m; J/(m^3 K^2)
fermi_speed, phonon_coupling, pad_R = 3e5, 2e9, 0.01
sigma = 1 / resistivity
dos = 3 * heat_gamma / (np.pi**2 * kB**2)
D = sigma / (e**2 * dos)
R_short, R_long = (resistivity * L / (width * thick)
                   for L in (L_short, L_long))
I_short, I_long = V / R_short, V / R_long

nodes, weights = np.polynomial.legendre.leggauss(8)
for u in (1.0, 4.0, e * V / (kB * T0)):
    x = np.linspace(-40, u + 40, 20001)
    total = 0.0
    for z, wt in zip((nodes + 1) / 2, weights / 2):
        occ = (1 - z) * expit(u - x) + z * expit(-x)
        total += wt * trapz(occ * (1 - occ), x)
    formula = noise_free(u * kB * T0 / e, T0, 1.0) / (4 * kB * T0)
    assert abs(total / formula - 1) < 1e-6
for bias in (V / 20, V):
    T_mean, _ = heat_balance(bias, T0, L_long, sigma, 0.0)
    assert abs(4 * kB * T_mean / noise_hot(bias, T0, 1.0) - 1) < 1e-4
for fun in (noise_free, noise_hot):
    assert abs(fun(V * 1e-4, T0, 1.0) / (4 * kB * T0) - 1) < 1e-4

# --- Worked example and neglected effects ---
S_short, S_long = noise_free(V, T0, R_short), noise_hot(V, T0, R_long)
ratio_short, ratio_long = S_short / (2*e*I_short), S_long / (2*e*I_long)
dV = 0.01 * V
slope_short, slope_long = ((fun(V + dV, T0, 1.0) - fun(V - dV, T0, 1.0))
                           / (4 * e * dV) for fun in (noise_free, noise_hot))
assert abs(slope_short - F_FREE) < 1e-4
assert abs(slope_long - F_HOT) < 0.01
T_peak = np.sqrt(T0**2 + V**2 / (4 * LORENZ))

# Scaling estimate of the collision time, numerical factors dropped: hbar
# times density of states times the volume explored in time hbar/eV,
# restricted by the wire's cross-section. The golden-rule energy-loss time
# for screened Coulomb collisions is roughly ten times longer, near 18 ns.
L_energy = np.sqrt(hbar * D / (e * V))
volume = L_energy * min(width, L_energy) * min(thick, L_energy)
tau_ee = hbar * dos * volume
L_ee = np.sqrt(D * tau_ee)
g_short, g_long = L_short**2 / (D * tau_ee), L_long**2 / (D * tau_ee)
assert g_short < 1 < g_long
F_short, F_short_fast = crossover(g_short), crossover(10 * g_short)
F_long, F_long_slow = crossover(g_long), crossover(g_long / 10)

T_ph, T_ph_peak = heat_balance(V, T0, L_long, sigma, phonon_coupling)
T_far, _ = heat_balance(V, T0, 10 * L_long, sigma, phonon_coupling)
ratio_ph, ratio_far = 2 * kB * T_ph / (e * V), 2 * kB * T_far / (e * V)
assert ratio_far < ratio_ph - 0.02 and ratio_ph < ratio_long
T_pad = np.sqrt(T0**2 + pad_R / R_short * V**2 / LORENZ)
ratio_pad = noise_free(V, T_pad, R_short) / (2 * e * I_short)
mfp = 3 * D / fermi_speed

print(f"F without energy exchange = {F_FREE:.4f}")
print(f"F with strong energy sharing = {F_HOT:.4f}")
print(f"Upper bound on F, energy conserved = {F_bound:.4f}")
print(f"Random wire: channels {n_channels}, barriers {n_barriers}, "
      f"samples {n_samples}")
print(f"Random wire: barrier transmission = {barrier_t:.2f}")
print(f"Random wire: mean transmission = {mean_t:.4f}, ohmic {ohmic_t:.4f}")
print(f"Random wire: F = {F_quantum:.4f} +/- {F_quantum_err:.4f}")
print(f"Collision test position s = {s_test:.2f}")
print(f"Excess energy U/(eV)^2 there = {U_step:.5f}")
print(f"P/eV before collisions = {P_step:.4f}")
print(f"P/eV after collisions = {P_relaxed:.4f}, predicted {kT_pred:.4f}")
print(f"Midpoint P/eV: two-step 1/4 = {0.25:.4f}, Fermi = {kT_mid:.4f}")
print(f"Midpoint P/eV: numerical maximum = {P_max:.4f}")
for g, value in zip(rates, F_rates):
    print(f"Relaxation model L^2/(D tau) = {g}: F = {value:.4f}")
print(f"Voltage = {V*1e3:.2f} mV; bath = {T0:.3f} K")
print(f"eV/kT = {e*V/(kB*T0):.1f}")
print(f"Width, thickness = {width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"Short, long length = {L_short*1e9:.0f}, {L_long*1e9:.0f} nm")
print(f"Rough resistivity = {resistivity*1e8:.0f} microohm cm")
print(f"Rough electronic heat coefficient = {heat_gamma:.0f} J/(m^3 K^2)")
print(f"Density of states = {dos*e*1e-27:.1f} per eV nm^3")
print(f"Diffusivity = {D*1e4:.2f} cm^2/s")
print(f"Short wire: R = {R_short:.1f} ohm, I = {I_short*1e6:.2f} uA")
print(f"Long wire: R = {R_long:.1f} ohm, I = {I_long*1e6:.3f} uA")
print(f"Short wire ideal noise = {S_short:.3e} A^2/Hz")
print(f"Long wire ideal noise = {S_long:.3e} A^2/Hz")
print(f"S/(2eI) at bath: short {ratio_short:.4f}, long {ratio_long:.4f}")
print(f"Slope dS/dI/(2e): short {slope_short:.4f}, long {slope_long:.4f}")
print(f"Peak electron temperature, no phonons = {T_peak:.3f} K")
print(f"Energy diffusion length = {L_energy*1e9:.1f} nm")
print(f"Rough tau_ee = {tau_ee*1e9:.2f} ns; L_ee = {L_ee*1e9:.0f} nm")
print(f"L^2/(D tau_ee): short {g_short:.3f}, long {g_long:.0f}")
print(f"Cold-bath model F: short {F_short:.4f}, long {F_long:.4f}")
print(f"Short-wire F if collisions 10x faster = {F_short_fast:.4f}")
print(f"Long-wire F if collisions 10x slower = {F_long_slow:.4f}")
print(f"Rough phonon coupling = {phonon_coupling:.1e} W/(m^3 K^5)")
print(f"Long wire with phonons: peak T = {T_ph_peak:.3f} K")
print(f"Long wire with phonons: S/(2eI) = {ratio_ph:.4f}")
print(f"At {L_long*1e10:.0f} nm with phonons: S/(2eI) = {ratio_far:.4f}")
print(f"Assumed pad resistance = {pad_R:.3f} ohm")
print(f"Short-wire heated pad = {T_pad:.3f} K; S/(2eI) = {ratio_pad:.4f}")
print(f"Rough Fermi speed = {fermi_speed:.1e} m/s")
print(f"Rough mean free path = {mfp*1e9:.2f} nm")
print(f"Weak-localization scale 2e^2R/h, long = "
      f"{2*e**2*R_long/h_planck:.3f}")
print(f"Long-wire diffusion frequency = "
      f"{D/(2*np.pi*L_long**2)*1e-6:.2f} MHz")
print("success")
```

Running it gives:

```
F without energy exchange = 0.3333
F with strong energy sharing = 0.4330
Upper bound on F, energy conserved = 0.4534
Random wire: channels 80, barriers 40, samples 20
Random wire: barrier transmission = 0.80
Random wire: mean transmission = 0.0902, ohmic 0.0909
Random wire: F = 0.3356 +/- 0.0037
Collision test position s = 0.25
Excess energy U/(eV)^2 there = 0.09375
P/eV before collisions = 0.1875
P/eV after collisions = 0.2386, predicted 0.2387
Midpoint P/eV: two-step 1/4 = 0.2500, Fermi = 0.2757
Midpoint P/eV: numerical maximum = 0.2884
Relaxation model L^2/(D tau) = 1: F = 0.3460
Relaxation model L^2/(D tau) = 10: F = 0.3885
Relaxation model L^2/(D tau) = 100: F = 0.4179
Relaxation model L^2/(D tau) = 1000: F = 0.4291
Voltage = 0.20 mV; bath = 0.050 K
eV/kT = 46.4
Width, thickness = 50, 20 nm
Short, long length = 100, 5000 nm
Rough resistivity = 20 microohm cm
Rough electronic heat coefficient = 1000 J/(m^3 K^2)
Density of states = 255.5 per eV nm^3
Diffusivity = 1.22 cm^2/s
Short wire: R = 20.0 ohm, I = 10.00 uA
Long wire: R = 1000.0 ohm, I = 0.200 uA
Short wire ideal noise = 1.160e-24 A^2/Hz
Long wire ideal noise = 2.791e-26 A^2/Hz
S/(2eI) at bath: short 0.3621, long 0.4356
Slope dS/dI/(2e): short 0.3333, long 0.4305
Peak electron temperature, no phonons = 0.642 K
Energy diffusion length = 20.1 nm
Rough tau_ee = 1.35 ns; L_ee = 406 nm
L^2/(D tau_ee): short 0.061, long 151
Cold-bath model F: short 0.3342, long 0.4209
Short-wire F if collisions 10x faster = 0.3415
Long-wire F if collisions 10x slower = 0.3961
Rough phonon coupling = 2.0e+09 W/(m^3 K^5)
Long wire with phonons: peak T = 0.636 K
Long wire with phonons: S/(2eI) = 0.4320
At 50000 nm with phonons: S/(2eI) = 0.3338
Assumed pad resistance = 0.010 ohm
Short-wire heated pad = 0.058 K; S/(2eI) = 0.3664
Rough Fermi speed = 3.0e+05 m/s
Rough mean free path = 1.22 nm
Weak-localization scale 2e^2R/h, long = 0.077
Long-wire diffusion frequency = 0.78 MHz
success
```
